\section*{Can I use $Z=1-c\,r_s$ at metallic densities?}

\textbf{Question.} For the quasiparticle weight at the Fermi surface of the uniform electron gas I have the high-density law
\begin{equation}
Z\simeq 1-c\,r_s \qquad (r_s\to0),
\label{eq:law}
\end{equation}
with $c=0.177$ in three dimensions and $c=0.579$ in two. I want $Z$ for beryllium, which I model as a uniform gas with the given value $r_s=1.87$. I also want it at alkali densities, for which I assume the round model values $r_s=4$ and $r_s=6$. The three-dimensional coefficient is small, so can I just insert these numbers if I need $Z$ to within 5\%? And where do the two coefficients come from?

\bigskip
\textbf{Answer.} Inserting them is wrong: at all three densities the straight line misses your tolerance, measured against the self-energy from which it is derived. The quantity to evaluate is $Z=1/(1-\partial\Sigma/\partial\omega)$.

\subsection*{Conventions}

Take spin-unpolarised electrons of mass $m$ at zero temperature in a rigid, uniform, neutralising background, and assume that they form a normal Fermi liquid. I use Gaussian units with $\hbar=1$, so the Bohr radius is $a_0=1/(me^2)$. In three dimensions the density $n$ defines $r_s$ through $4\pi(r_sa_0)^3/3=1/n$. With $k_F=(3\pi^2n)^{1/3}$ and $v_F=k_F/m$,
\begin{equation}
\frac{e^2}{v_F}=\frac{1}{k_Fa_0}=\alpha r_s,\qquad \alpha=\left(\frac{4}{9\pi}\right)^{1/3}=0.521.
\label{eq:coupling}
\end{equation}
Frequencies are measured from the Fermi level, $\xi_k=(k^2-k_F^2)/2m$, and the constant $\Sigma(k_F,0)$ is absorbed in the chemical potential. Dyson's equation then reads $G^{-1}=\omega-\xi_k-\Sigma(k,\omega)+\Sigma(k_F,0)$. At $k=k_F$ and small $\omega$ it gives $G^{-1}\simeq(1+\lambda)\,\omega$, so the residue of the quasiparticle pole is
\begin{equation}
Z=\frac{1}{1+\lambda},\qquad \lambda=-\left.\frac{\partial\Sigma(k_F,\omega)}{\partial\omega}\right|_{\omega=0}.
\label{eq:Z}
\end{equation}
In a Fermi liquid this derivative is real and may be taken along the imaginary frequency axis.

\subsection*{A wrong attempt}

\emph{The following argument is wrong, and so are the numbers it produces.}

At high density the slope of the self-energy is $\lambda=c\,r_s+o(r_s)$. Expanding \eqref{eq:Z} gives
\begin{equation}
Z=1-c\,r_s+o(r_s)\qquad(r_s\to0).
\label{eq:asym}
\end{equation}
The attempt now argues that $c$ is small, drops the remainder, and carries the line over the whole range of interest:
\begin{equation}
Z=1-c\,r_s\qquad\mbox{for } 0<r_s\le 6\qquad\mbox{(wrong)}.
\label{eq:wrong}
\end{equation}
It obtains
\begin{equation}
Z(1.87)=0.669,\qquad Z(4)=0.292,\qquad Z(6)=-0.062\qquad\mbox{(wrong)}.
\label{eq:wrongvalues}
\end{equation}
It concludes, again wrongly, that the quasiparticle disappears at $r_s^*=1/c=5.65$, between the two assumed alkali densities.

\subsection*{The symptom}

The last number in \eqref{eq:wrongvalues} is negative. By the Lehmann representation the spectral function at fixed momentum is non-negative and has total weight one. Since $Z$ is the weight of one pole in it, $0\le Z\le1$, and a negative value is impossible. In two dimensions the same extrapolation turns negative beyond $r_s=1.73$, and at $r_s=1.87$ it already gives $-0.082$.

The three-dimensional values at $r_s=1.87$ and $r_s=4$ pass this sign test, so they need a second check. Solve \eqref{eq:Z} for the slope that \eqref{eq:wrong} implies:
\begin{equation}
\lambda_{\rm implied}=\frac1Z-1=\frac{c\,r_s}{1-c\,r_s}.
\label{eq:implied}
\end{equation}
At the beryllium density this is $0.495$, although the slope that went into the argument was $c\,r_s=0.331$. At $r_s=4$ it is $2.43$ against $0.708$. At $r_s^*$ it diverges, while the slope that went in equals one. The attempt has thus made a vanishing weight out of a finite slope, which \eqref{eq:Z} forbids.

\subsection*{The faulty line}

Equation \eqref{eq:asym} is a correct statement about a limit. The fault is \eqref{eq:wrong}, which uses it at fixed $r_s$ in place of \eqref{eq:Z}. The expansion parameter is the product $c\,r_s$, and a small $c$ does not make that product small.

The faulty line hides two truncations. To separate them, define
\begin{equation}
Z_{\rm lin}=1-c\,r_s,\qquad Z_1=\frac{1}{1+c\,r_s}.
\label{eq:defs}
\end{equation}
Writing $Z-Z_{\rm lin}=(Z_1-Z_{\rm lin})+(Z-Z_1)$ gives the identity
\begin{equation}
Z-Z_{\rm lin}=\frac{(c\,r_s)^2}{1+c\,r_s}+\frac{c\,r_s-\lambda}{(1+\lambda)(1+c\,r_s)}.
\label{eq:split}
\end{equation}
The first term comes from cutting off the geometric series of $1/(1+c\,r_s)$. That series converges for $c\,r_s<1$, so the supposed critical point $r_s^*$ is just its radius of convergence. The second term comes from replacing $\lambda$ by its leading term. Restoring the denominator removes the first error, but to remove the second we need $\lambda$ at finite $r_s$.

\subsection*{The mended derivation}

\textbf{1. The self-energy.} As the model, take $\Sigma$ to first order in the screened interaction $W$, with the free propagator and with screening in the random-phase approximation (RPA). On the imaginary axis,
\begin{equation}
\Sigma(k,i\omega)=\Sigma_x(k)-\int\!\frac{d^3q}{(2\pi)^3}\int_{-\infty}^{\infty}\!\frac{d\Omega}{2\pi}\,
\frac{W(q,i\Omega)-v(q)}{i\omega+i\Omega-\xi_{\mathbf k+\mathbf q}},
\label{eq:sigma}
\end{equation}
where $v=4\pi e^2/q^2$ and $W=v/(1+v\Pi)$. The exchange term $\Sigma_x$ does not depend on frequency and drops out of $\lambda$. The polarisation is taken positive:
\begin{equation}
\Pi(q,i\Omega)=2\int\!\frac{d^3p}{(2\pi)^3}\,n_{\mathbf p}(1-n_{\mathbf p+\mathbf q})\,\frac{2\Delta}{\Omega^2+\Delta^2},
\qquad \Delta=\xi_{\mathbf p+\mathbf q}-\xi_{\mathbf p},
\label{eq:Pi}
\end{equation}
with $n_{\mathbf p}$ the occupation of the free Fermi sea. Each particle--hole pair in this integral has $\Delta>0$. Hence $\Pi$ is even in $\Omega$ and falls as $|\Omega|$ grows, while $W$ is even and rises.

\textbf{2. The frequency derivative.} Shift $\Omega\to\Omega-\omega$ in \eqref{eq:sigma}, which moves the external frequency into $W$. Differentiating with respect to $i\omega$ at $\omega=0$ then gives $\lambda$ as the integral of $i\,\partial_\Omega W/(i\Omega-\xi)=\partial_\Omega W\,(\Omega-i\xi)/(\Omega^2+\xi^2)$. Because $\partial_\Omega W$ is odd in $\Omega$, the term with $i\xi$ integrates to zero, leaving
\begin{equation}
\lambda=\int\!\frac{d^3q}{(2\pi)^3}\int_0^\infty\!\frac{d\Omega}{\pi}\,
\frac{\partial W}{\partial\Omega}\,\frac{\Omega}{\Omega^2+\xi_{\mathbf k+\mathbf q}^2},\qquad k=k_F.
\label{eq:lamgen}
\end{equation}

\textbf{3. Reduction to a double integral.} Put $z=q/2k_F$ and $u=\Omega/(v_Fq)$, and let $\mu$ be the cosine of the angle between $\mathbf k$ and $\mathbf q$. Then $\xi_{\mathbf k+\mathbf q}=v_Fq\,(\mu+z)$, and the $\mu$ integral of the last factor in \eqref{eq:lamgen} is $A/(v_Fq)$, with
\begin{equation}
A(z,u)=\int_{-1}^{1}\frac{u\,d\mu}{u^2+(\mu+z)^2}=\arctan\frac{1+z}{u}+\arctan\frac{1-z}{u}.
\label{eq:A}
\end{equation}
In \eqref{eq:Pi} the part containing $n_{\mathbf p}n_{\mathbf p+\mathbf q}$ cancels, because $\Delta$ changes sign when the two momenta are exchanged. Slicing the Fermi sphere perpendicular to $\mathbf q$ gives $\Pi=(mk_F/\pi^2)f$, with the Lindhard function
\begin{equation}
f(z,u)=\frac{1}{4z}\int_{-1}^{1}\frac{(1-x^2)(x+z)}{u^2+(x+z)^2}\,dx
=\frac12+\frac{1-z^2+u^2}{8z}\,L-\frac u2\,A,
\label{eq:f}
\end{equation}
where $L=2\,\mathrm{artanh}\,[2z/(1+z^2+u^2)]$. In its frequency derivative the rational terms cancel:
\begin{equation}
g(z,u)\equiv-\frac{\partial f}{\partial u}=\frac A2-\frac{uL}{4z}.
\label{eq:g}
\end{equation}
By \eqref{eq:coupling}, the screened interaction becomes
\begin{equation}
W=\frac{\pi e^2}{k_F^2}\,\frac{1}{z^2+sf},\qquad s=\frac{\alpha r_s}{\pi}.
\label{eq:W}
\end{equation}
Equation \eqref{eq:lamgen} now reads $\lambda=(4\pi^3v_F)^{-1}\int q\,dq\int du\,A\,\partial_uW$. With $q\,dq=4k_F^2\,z\,dz$ this is
\begin{equation}
\lambda(r_s)=\frac{s^2}{\pi}\int_0^\infty\!dz\int_0^\infty\!du\;\frac{z\,A(z,u)\,g(z,u)}{[z^2+s\,f(z,u)]^2}.
\label{eq:lam}
\end{equation}
Equations \eqref{eq:Z} and \eqref{eq:lam} together replace the faulty line.

The function $A$ is positive by \eqref{eq:A}, and $f$ and $g$ are positive by step 1. Therefore $\lambda>0$, and $0<Z<1$ wherever the integral is finite. The density enters through the factor $1/(z^2/s+f)^2$, which grows with $s$, so $Z$ falls monotonically with $r_s$.

\textbf{4. The high-density limit.} As $s\to0$, the denominator in \eqref{eq:lam} concentrates the integral at $z$ of order $\sqrt s$. To leading order, $A$, $f$ and $g$ take their values at $z=0$:
\begin{equation}
A\to2\arctan\frac1u,\qquad f\to R(u)=1-u\arctan\frac1u,\qquad g\to-R'(u).
\label{eq:smallz}
\end{equation}
The $z$ integral is then $\int_0^\infty s\,z\,dz/(z^2+sR)^2=1/(2R)$. Substituting $u=\cot\theta$, so that $R=1-\theta\cot\theta$, gives
\begin{equation}
\lambda\simeq-\frac s\pi\int_0^\infty\!du\,\frac{R'}{R}\arctan\frac1u
=\frac s\pi\int_0^{\pi/2}\!d\theta\;\theta\,\frac{d}{d\theta}\ln(1-\theta\cot\theta).
\label{eq:lamsmall}
\end{equation}
Integrate by parts. The boundary term vanishes at $\theta=\pi/2$, where $R=1$, and at $\theta\to0$, where $R\simeq\theta^2/3$. Hence $\lambda\simeq c\,r_s$ with
\begin{equation}
c=-\frac{\alpha}{\pi^2}\int_0^{\pi/2}\ln(1-\theta\cot\theta)\,d\theta=0.177\qquad\mbox{(3D)}.
\label{eq:c3}
\end{equation}
The linear law \eqref{eq:law} thus rests on two premises: $s\ll1$, used in \eqref{eq:smallz}, and $\lambda\ll1$, used to expand the reciprocal.

\textbf{5. Two dimensions.} Here $\pi(r_sa_0)^2=1/n$, $e^2/v_F=r_s/\sqrt2$ and $v=2\pi e^2/q$, and \eqref{eq:lamgen} holds with the measure $d^2q/(2\pi)^2$. The screening wave number $q_0=2/a_0$ obeys $q_0/k_F=\sqrt2\,r_s$, so for $r_s\to0$ we again use the forms valid at $q\ll k_F$:
\begin{equation}
W=\frac{2\pi e^2}{q+q_0R_2},\qquad
R_2(u)=\int_0^{2\pi}\!\frac{d\phi}{2\pi}\,\frac{\cos^2\phi}{u^2+\cos^2\phi}=1-\frac{u}{\sqrt{1+u^2}}.
\label{eq:W2}
\end{equation}
The angular integral that replaces $A$ is $\int_0^{2\pi}u\,d\phi/(u^2+\cos^2\phi)=2\pi/\sqrt{1+u^2}$, and the radial integral is $\int_0^\infty dq\,\partial_uW=-2\pi e^2R_2'/R_2$. With $u=\cot\theta$ we have $R_2=1-\cos\theta$, so
\begin{equation}
\lambda\simeq-\frac{e^2}{\pi v_F}\int_0^\infty\!\frac{du}{\sqrt{1+u^2}}\,\frac{R_2'}{R_2}
=\frac{r_s}{\sqrt2\,\pi}\int_0^{\pi/2}(1+\cos\theta)\,d\theta .
\label{eq:lam2}
\end{equation}
The coefficient is therefore
\begin{equation}
c=\frac{1}{\sqrt2}\left(\frac12+\frac1\pi\right)=0.579\qquad\mbox{(2D)}.
\label{eq:c2}
\end{equation}

\subsection*{The size of the error}

The table gives $\lambda$ from a numerical integration of \eqref{eq:lam}, the resulting $Z$, and the two truncated forms \eqref{eq:defs}, all in three dimensions. The first row is an assumed high-density control, $r_s=0.5$. All entries belong to the uniform gas with the self-energy \eqref{eq:sigma}; beryllium enters through its given $r_s$ and nothing else.

\begin{center}
\begin{tabular}{ccccccc}
\hline
$r_s$ & $c\,r_s$ & $\lambda$ & $Z_{\rm lin}$ & $Z_1$ & $Z$ & $1-Z_{\rm lin}/Z$ \\
\hline
$0.5$ & $0.089$ & $0.084$ & $0.911$ & $0.919$ & $0.922$ & $1.2$\% \\
$1.87$ & $0.331$ & $0.290$ & $0.669$ & $0.751$ & $0.775$ & $13.7$\% \\
$4$ & $0.708$ & $0.571$ & $0.292$ & $0.585$ & $0.637$ & $54.2$\% \\
$6$ & $1.062$ & $0.807$ & $-0.062$ & $0.485$ & $0.554$ & $111.2$\% \\
\hline
\end{tabular}
\end{center}

Since $Z$ falls monotonically, it stays at or above its last tabulated value, $0.554$, over the whole range $r_s\le6$. That range includes $r_s^*$, so the disappearance of the quasiparticle was produced by the extrapolation.

At the beryllium density the two quantities that the linear law requires to be small are $s=0.310$ and $\lambda=0.290$. The line falls short of $Z$ by $0.106$. In the split \eqref{eq:split}, the larger part, $0.082$, comes from expanding the reciprocal, and $0.024$ comes from linearising $\lambda$. Restoring the denominator alone leaves $Z_1$ too low by $3.1$\%. The weight outside the quasiparticle pole, $1-Z$, is $0.225$, and the line overstates it by $47$\%.

A lower bound on the error follows from $Z_{\rm lin}/Z_1=1-(c\,r_s)^2$. Where $\lambda\le c\,r_s$, as in each row of the table, we have $Z\ge Z_1$. If also $Z_{\rm lin}\ge0$, then
\begin{equation}
1-\frac{Z_{\rm lin}}{Z}\ge(c\,r_s)^2 .
\label{eq:bound}
\end{equation}
Under these two premises a relative tolerance $\delta$ requires $r_s\le\sqrt\delta/c$, which for your 5\% means $r_s\le1.26$. The control row meets the tolerance, whereas the beryllium density lies beyond this limit. There the model gives
\begin{equation}
Z(1.87)=\frac{1}{1+0.290}=0.775,
\label{eq:final}
\end{equation}
and the extrapolated value $0.669$ is too low by $13.7$\%.